# Natural length of a symmetric double-gate transistor derived in two ways

## Result

A semiconductor body of thickness $t$ and permittivity $\varepsilon_s$ lies between two identical gates. Each gate is separated from it by a dielectric of thickness $t_{ox}$, permittivity $\varepsilon_{ox}$ and capacitance per area $C=\varepsilon_{ox}/t_{ox}$. Below threshold, where mobile charge is negligible, and with a parabolic potential across the body, a disturbance of the mid-plane potential coming from source or drain dies away along the channel as $e^{-x/\lambda_c}$, where

$$\lambda_c^2=\frac{\varepsilon_s t}{2C}+\frac{t^2}{8}=\frac{\varepsilon_s t}{2C}\left(1+\frac{Ct}{4\varepsilon_s}\right).\tag{1}$$

This $\lambda_c$ is the natural length. The first term comes from the voltage dropped across the dielectrics, the second from the voltage dropped inside the body. The result is approximate. It lies above the decay length of the same electrostatic problem solved without the parabola, by at most about 11% of that length. It also treats the dielectric as a pure capacitance, which a physically thick high-k layer is not.

## Setting and conventions

Let $x$ run from source ($x=0$) to drain ($x=L$), and let $y$ be measured from the mid-plane, so the body fills $-t/2<y<t/2$. The potential $\phi(x,y)$ is zero at the source end, and an electron has energy $-q\phi$. The gate enters through $\phi_G$, the gate voltage less the flat-band voltage. Mobile charge is neglected. The fixed charge density $\rho$ is uniform; a depleted n-type film has $\rho=+qN_D$. Poisson's equation in the body is

$$\phi_{xx}+\phi_{yy}=-\rho/\varepsilon_s.\tag{2}$$

Identical gates make $\phi$ even in $y$, so $\phi_y(x,0)=0$. If the field in the charge-free dielectric is purely transverse, the potential in the upper dielectric is linear in $y$ with slope $(\phi_G-\phi_s)/t_{ox}$, where $\phi_s(x)=\phi(x,t/2)$. Continuity of the normal displacement then gives

$$\varepsilon_s\,\phi_y(x,t/2)=C(\phi_G-\phi_s).\tag{3}$$

## First derivation: assume the shape

Take the lowest even polynomial that can bend:

$$\phi(x,y)=\phi_c(x)+b(x)\,y^2.$$

Its slope at the surface is $2b\,(t/2)=bt$, so (3) becomes $\varepsilon_s bt=C(\phi_G-\phi_s)$, that is,

$$\phi_G-\phi_s=\frac{\varepsilon_s t}{C}\,b .$$

The surface potential is $\phi_s=\phi_c+bt^2/4$. Adding $\phi_s-\phi_c$ to both sides gives

$$\phi_G-\phi_c=b\left(\frac{\varepsilon_s t}{C}+\frac{t^2}{4}\right)=2\lambda_c^2\,b,\tag{4}$$

with $\lambda_c$ as in (1). Now impose (2) on the mid-plane. There $\phi_{xx}=\phi_c''$ and $\phi_{yy}=2b$, and by (4) $2b=(\phi_G-\phi_c)/\lambda_c^2$. Hence

$$\phi_c''-\frac{\phi_c-\phi_G}{\lambda_c^2}=-\frac{\rho}{\varepsilon_s}.\tag{5}$$

The homogeneous solutions are $e^{\pm x/\lambda_c}$, which proves (1) within the ansatz.

The mid-plane was a choice. Away from it the left side of (2) is $\phi_c''+b''y^2+2b$, so the parabola leaves a residual $b''y^2$, and another choice gives another length. On the surface the same steps give $2b=(\phi_G-\phi_s)\,2C/(\varepsilon_s t)$, and therefore

$$\lambda_s^2=\frac{\varepsilon_s t}{2C}.$$

For the average over the body, the mean of $y^2$ is $t^2/12$, so $\phi_m=\phi_c+bt^2/12$. Averaging (2) gives $\phi_m''+2b=-\rho/\varepsilon_s$, and

$$\phi_G-\phi_m=b\left(\frac{\varepsilon_s t}{C}+\frac{t^2}{4}-\frac{t^2}{12}\right),\qquad \lambda_m^2=\frac{\varepsilon_s t}{2C}+\frac{t^2}{12}.$$

The mid-plane is the natural choice for the subthreshold electron current when the potential is highest there, because the barrier for electrons is then lowest. By (4) this requires $\phi_c>\phi_G$ at the barrier. Equation (5) shows that this holds for a depleted n-type or an undoped body, since $\rho\ge0$ and $\phi_c''>0$ at the potential minimum. In a long channel with a p-type body, $\rho<0$ and the barrier is lowest at the surfaces instead.

## Second derivation: integrate Gauss's law

This route assumes no shape. Write (2) as $\varepsilon_s\phi_{yy}=-\sigma$, with

$$\sigma(x,y)=\rho+\varepsilon_s\phi_{xx}(x,y).$$

The lateral curvature thus acts on the transverse problem as an additional charge density. Since $\phi_y=0$ at $y=0$, one integration gives

$$\varepsilon_s\phi_y(x,y)=-\int_0^y\sigma(x,y')\,dy'.$$

Evaluated at the surface and inserted in (3), this gives the drop across the dielectric:

$$\phi_s-\phi_G=\frac1C\int_0^{t/2}\sigma\,dy.$$

A second integration gives the drop inside the body. A given $y'$ contributes for all $y$ between $y'$ and $t/2$, so exchanging the order of integration yields

$$\phi_c-\phi_s=\frac1{\varepsilon_s}\int_0^{t/2}\!dy\int_0^{y}\sigma\,dy'=\frac1{\varepsilon_s}\int_0^{t/2}\left(\frac t2-y'\right)\sigma\,dy'.$$

The sum of the two drops is

$$\phi_c-\phi_G=\int_0^{t/2}\left[\frac1C+\frac{t/2-y}{\varepsilon_s}\right]\sigma(x,y)\,dy.\tag{6}$$

Given (2) and (3), equation (6) contains no approximation. The bracket is an inverse capacitance: charge at depth $y$ acts on the mid-plane through the dielectric in series with the body between $y$ and the surface.

The single approximation is to replace the curvature at every depth by its mid-plane value, $\phi_{xx}(x,y)\to\phi_c''(x)$. Then $\sigma$ leaves the integral, and the remaining factor is

$$\int_0^{t/2}\left[\frac1C+\frac{t/2-y}{\varepsilon_s}\right]dy=\frac{t}{2C}+\frac{t^2}{8\varepsilon_s}=\frac{\lambda_c^2}{\varepsilon_s}.$$

Equation (6) becomes $\phi_c-\phi_G=\lambda_c^2(\rho/\varepsilon_s+\phi_c'')$, which is (5) again.

## What each derivation assumes

Both neglect mobile charge and use symmetry and the capacitive dielectric. The first assumes a parabola and satisfies Poisson's equation on one plane. The second assumes a lateral curvature independent of depth. The parabola is then a consequence, because a uniform $\sigma$ makes $\phi_{yy}$ uniform. The second discards $\phi_{xx}(x,y)-\phi_c''(x)$, which for a parabolic potential is the same $b''y^2$ as in the first.

Its size follows from (4). For constant $\phi_G$, $b''=-\phi_c''/(2\lambda_c^2)$, so at the surface

$$\frac{b''t^2/4}{\phi_c''}=-\frac{t^2}{8\lambda_c^2}.$$

The approximation is therefore controlled when $t^2/8\ll\lambda_c^2$, or equivalently $Ct\ll4\varepsilon_s$. In a long channel all $x$-derivatives vanish and nothing is discarded. The mid-plane potential is then

$$\phi_L=\phi_G+\rho\lambda_c^2/\varepsilon_s,$$

which is exact for this charge distribution.

The first derivation is shorter and shows that the length depends on the plane chosen. The second also gives the sign of the error. For a decaying mode $\phi-\phi_G\propto\cos(ky)\,e^{-kx}$ with $\rho=0$, the curvature is $k^2\cos(ky)$ times the same factor, and (6) on the mid-plane reads

$$1=k^2\varepsilon_s\int_0^{t/2}\left[\frac1C+\frac{t/2-y}{\varepsilon_s}\right]\cos(ky)\,dy<k^2\lambda_c^2 .$$

The inequality holds because $\cos(ky)<1$ off the mid-plane. Hence the true decay length $\lambda=1/k$ is smaller than $\lambda_c$.

## How large the error can be

Let $u=kt/2$. Inserting $\cos(ky)$ in (3), with $\phi$ measured from $\phi_G$, gives $\varepsilon_s k\sin u=C\cos u$, or

$$u\tan u=\frac{Ct}{2\varepsilon_s},\qquad \lambda=\frac{t}{2u},\qquad 0<u<\frac{\pi}{2}.\tag{7}$$

This root is the slowest-decaying even mode. From (7), $\varepsilon_s t/(2C)=t^2\cot u/(4u)$. Dividing (1) by $\lambda^2=t^2/(4u^2)$ gives

$$\frac{\lambda_c^2}{\lambda^2}=u\cot u+\frac{u^2}{2},\qquad \frac{\lambda_m^2}{\lambda^2}=u\cot u+\frac{u^2}{3}.$$

The derivative of the first ratio is

$$\cot u-\frac{u}{\sin^2u}+u=\cot u\,(1-u\cot u),$$

which is positive because $u<\tan u$. The ratio therefore rises from 1 towards $\pi^2/8$ as $u\to\pi/2$, so $\lambda_c/\lambda$ stays below $\pi/\sqrt8=1.1107$. For the second ratio use $u\cot u=1-u^2/3-u^4/45-\dots$, in which all later coefficients are negative as well. It falls from 1 towards $\pi^2/12$, so $\lambda_m/\lambda$ stays above $\pi/\sqrt{12}=0.9069$. The exact length lies between the averaged and mid-plane results.

Two limits follow.

- **Thin body or weak dielectric**, $Ct\ll4\varepsilon_s$: $\lambda\approx\sqrt{\varepsilon_s t/(2C)}$. Halving $t$ or doubling $C$ reduces $\lambda$ by $\sqrt2$.
- **Strong dielectric**, $Ct\gg4\varepsilon_s$: the surfaces are held at $\phi_G$. The parabola gives $\lambda_c\to t/\sqrt8$ and the exact mode gives $\lambda\to t/\pi$. As long as the dielectric acts as a pure capacitance, more capacitance then no longer helps; only a thinner body does.

## When the dielectric is not a capacitance

The dielectric also carries lateral field. This can be neglected if $t_{ox}\ll\lambda$, a condition that high-k layers easily break, because they obtain their capacitance at larger physical thickness.

With Laplace's equation solved in the dielectric too, the mode is $\cos(ky)$ in the body and $B\sin[k(t/2+t_{ox}-y)]$ above it, which vanishes at the gate. Let $w=kt_{ox}$. Continuity of potential and of normal displacement at $y=t/2$ requires

$$\cos u=B\sin w,\qquad \varepsilon_s\sin u=\varepsilon_{ox}B\cos w .$$

Dividing the second by the first gives

$$\tan\frac{kt}{2}\,\tan(kt_{ox})=\frac{\varepsilon_{ox}}{\varepsilon_s}\equiv r.\tag{8}$$

For small $r$ at a fixed ratio $t/t_{ox}$, both arguments are small. With $\tan a\approx a+a^3/3$ and $uw=k^2tt_{ox}/2$,

$$\frac{tt_{ox}}{2}\,k^2\left[1+\frac{k^2}{3}\left(\frac{t^2}{4}+t_{ox}^2\right)\right]\approx r .$$

Divide by $rk^2$, and use the leading value $k^2\approx2r/(tt_{ox})$ in the correction:

$$\lambda^2\approx\frac{\varepsilon_s t\,t_{ox}}{2\varepsilon_{ox}}+\frac{t^2}{12}+\frac{t_{ox}^2}{3}.\tag{9}$$

The first two terms are $\lambda_m^2$. The third depends on physical thickness and not on capacitance. Two dielectrics with equal $C$ therefore do not give equal natural lengths.

## From natural length to barrier

Let the mid-plane satisfy $\phi_c(0)=0$ and $\phi_c(L)=V_{DS}$. Define $S=-\phi_L$, $D=V_{DS}-\phi_L$ and $\ell=L/\lambda$. In this section $\lambda$ stands for the length used in (5), which is $\lambda_c$ unless another value is stated. The solution of (5) is

$$\phi_c-\phi_L=\frac{S\sinh(\ell-x/\lambda)+D\sinh(x/\lambda)}{\sinh\ell}=Ae^{x/\lambda}+Be^{-x/\lambda},$$

$$A=\frac{D-Se^{-\ell}}{2\sinh\ell},\qquad B=\frac{Se^{\ell}-D}{2\sinh\ell}.$$

For $D\ge S>0$ the minimum is inside the channel if $D<S\cosh\ell$. There the two exponentials are equal, and the potential lies above $\phi_L$ by $R=2\sqrt{AB}$:

$$R=\frac{\sqrt{2SD\cosh\ell-S^2-D^2}}{\sinh\ell}\approx2\sqrt{SD}\,e^{-L/2\lambda}\quad(\ell\gg1).\tag{10}$$

This rise lowers the electron barrier. When $\phi_G$ increases by a small amount, $S$ and $D$ both decrease by that amount. Differentiating $R^2\sinh^2\ell$ gives

$$2R\,\frac{dR}{d\phi_G}\sinh^2\ell=-2(S+D)(\cosh\ell-1).$$

With $\sinh^2\ell=(\cosh\ell-1)(\cosh\ell+1)$, the gate efficiency is

$$\eta=\frac{d\phi_{min}}{d\phi_G}=1-\frac{S+D}{R\,(1+\cosh\ell)}.\tag{11}$$

If the current is thermionic and non-degenerate at the barrier top, it varies as $e^{q\phi_{min}/k_BT}$, and the subthreshold swing is $(k_BT/q)\ln10/\eta$.

## Example: In2O3 between HfO2 gates

Take $t=t_{ox}=3$ nm, $L=12$ nm, relative permittivities 9 and 20, $N_D=5\times10^{18}$ cm$^{-3}$, $\phi_G=-0.6$ V and $V_{DS}=0.5$ V. Equation (1) gives

$$\lambda_c^2=\frac{9\times3\times3}{2\times20}+\frac{3^2}{8}=2.025+1.125=3.150\ \text{nm}^2,\qquad\lambda_c=1.775\ \text{nm}.$$

The exact capacitive mode (7) has $\lambda=1.679$ nm, so the parabola is about 6% too long relative to it. With lateral dielectric field, (8) gives 2.390 nm. The estimate (9) is $\sqrt{2.025+0.750+3.000}=2.403$ nm. Here $r=20/9$ is not small, so that closeness is not guaranteed by the expansion. The largest of the three terms is the one absent from the capacitive model.

An SiO2 layer of equal capacitance would be 0.585 nm thick. This comparison is electrostatic only: at these voltages such a layer would carry about 19 MV/cm at the drain end and would leak heavily. With body and capacitance held fixed, its full natural length is 1.703 nm, against 2.390 nm for HfO2.

With the HfO2 thickness and both permittivities fixed, the body thickness acts as follows (all in nm):

| $t$ | $\lambda_c$ | exact, capacitive | exact, full |
|---|---|---|---|
| 2 | 1.360 | 1.303 | 2.213 |
| 3 | 1.775 | 1.679 | 2.390 |
| 5 | 2.550 | 2.373 | 2.816 |
| 8 | 3.661 | 3.364 | 3.600 |

Thinning the body from 8 to 2 nm reduces $\lambda_c$ by a factor of 2.7 but the full length by only 1.6. At 8 nm $\lambda_c$ happens to be near the full value because its two errors have opposite signs.

For the barrier, $\phi_L=-0.568$ V, so $S=0.568$ V and $D=1.068$ V. With $\ell=6.761$, (10) gives

$$R\approx2\sqrt{0.568\times1.068}\;e^{-3.38}\ \text{V}\approx53\ \text{mV},$$

and (11) gives $\eta=0.929$. These can be set beside numerical solutions of the two-dimensional Poisson equation with flat potentials on the body's end faces. In the full case the dielectric's end faces carry a potential linear between body end and gate, a choice standing in for the real spacer geometry. Drain-induced barrier lowering (DIBL) is taken between $V_{DS}=0.05$ and 0.5 V.

| Model | $R$ (mV) | DIBL (mV/V) | $\eta$ |
|---|---|---|---|
| parabola | 53 | 28 | 0.929 |
| 2D, capacitive | 49 | 26 | 0.934 |
| 2D, full | 137 | 72 | 0.817 |

At this channel length the parabola gives a rise within about 7% of the two-dimensional result for the problem it approximates. For longer channels its relative error grows (22% at 20 nm, 43% at 30 nm), because $\lambda_c$ is slightly too long, but the rise itself then becomes small. The parabola also gives the slowest mode an amplitude about 12% too small. The two errors cancel near $L=8$ nm, and below that length the parabola's rise is a few per cent too low. With the linear end potential, the capacitive dielectric is the larger fault: it makes $\lambda$ too short, and $\lambda$ stands in an exponent. Using 2.390 nm in (10) gives 126 mV, close to the full rise, but that closeness belongs to the chosen end faces. The potential along the dielectric's end faces does not affect the decay length. It does affect the amplitude of the decaying mode, and with it $R$, DIBL and $\eta$. The last row of the table, and the swings and other estimates taken from the full solution, therefore hold for the linear end potential; a real spacer can change them substantially. With the dielectric's end faces held at the gate potential, $R=56$ mV and $\eta=0.922$, close to the capacitive result. With no normal flux through them, $R=103$ mV and $\eta=0.863$. With them held at the source and drain potentials, $R=180$ mV and $\eta=0.760$.

The thermionic swing at 300 K is 64 mV/decade from the parabola and 73 from the full solution. At 358 K the values are 76 and 87.

## The real device and the remaining neglects

In2O3 films a few nanometres thick with HfO2 gate dielectrics are an actual transistor technology, and the permittivities used are rough typical values. The donor density is uncertain and may be low for such films, which can be much more heavily doped. While the film remains depleted, this changes $\phi_L$ but not $\lambda$. At $\phi_G=-0.6$ V, $\phi_L$ reaches zero at $N_D\approx9.5\times10^{19}$ cm$^{-3}$; near and above that doping the barrier is gone and the analysis does not apply. A 3 nm HfO2 layer is at the thin end, and a thicker one would increase the last term of (9). Such a device clearly breaks the assumption of a purely transverse dielectric field: correcting it moves the exact decay length from 1.679 to 2.390 nm, an increase of 42%. A rule of the form "$L$ at least so many natural lengths" should therefore use (8) unless $t_{ox}\ll\lambda$. Equation (8) holds for two identical gates with one uniform dielectric each, and it fixes only the decay rate; the amplitude depends on the end geometry, as shown above.

The other estimates use the full two-dimensional barrier at 300 K, an isotropic mass of $0.2\,m_0$ and a source Fermi level 0.1 eV above the lowest subband, all rough.

- **Tunnelling from source to drain.** A semiclassical (WKB) estimate gives a flow below the barrier top 1.3 times the thermionic flow above it. The ratio is sensitive to the mass: exact transmission through the same barrier, with a two-dimensional supply of electrons, gives 1.25 at $0.2\,m_0$, 1.45 at $0.18\,m_0$ and 0.73 at $0.3\,m_0$. At 12 nm the thermionic current is thus not the whole off-current, and the swings above describe the thermionic part alone.
- **Mobile charge.** The sheet density at the barrier top is $6\times10^6$ cm$^{-2}$, negligible beside the donors' $1.5\times10^{12}$ cm$^{-2}$. At the degenerate source end it is $8\times10^{12}$ cm$^{-2}$, so (5) is not reliable close to the contacts.
- **Confinement.** Hard walls raise the lowest subband by 0.21 eV. In a body of uniform thickness, source and barrier shift by nearly the same amount, so the barrier changes little. The next subband lies 0.63 eV higher.
- **Dielectric stress.** At the drain end the transverse field is 3.7 MV/cm. Near the corner where body, dielectric and drain meet there is also a lateral field. With the idealised end faces it has no finite peak: it grows logarithmically towards the corner, while the transverse part there falls to about 2.4 MV/cm. The total is about 4 MV/cm at a point 0.5 nm from both the end face and the interface, and 5.3 MV/cm at 0.2 nm. It thus passes a rough breakdown field of 5 MV/cm only within a few tenths of a nanometre of the corner, where the real geometry decides, and the example is not shown to be safe from breakdown. For the transverse field alone, the WKB probability of tunnelling through the dielectric at the drain end is about $6\times10^{-8}$ per attempt; the leakage current was not calculated.
- **Interband tunnelling.** The band bending along the body, 0.93 eV, is well below the rough gap of 2.7 eV, so no energy window opens.

Interface traps, which would reduce the gate efficiency further, are not included. The numerical output lists the values used here.

## Calculated quantities

```
body t = 3.0 nm, dielectric t_ox = 3.0 nm, gate length L = 12.0 nm
relative permittivity: body 9.0, dielectric 20.0
donors = 5.0e+18 cm^-3, phi_G = -0.6 V, V_DS = 0.5 V
capacitance per gate = 5.90 uF/cm2
eps_s t/(2C) = 2.025 nm2, t^2/8 = 1.125 nm2
t^2/12 = 0.750 nm2, t_ox^2/3 = 3.000 nm2
lambda mid-plane parabola = 1.775 nm
lambda body-average parabola = 1.666 nm
lambda surface parabola = 1.423 nm
lambda exact mode, capacitive dielectric = 1.679 nm
  same from 2D Poisson decay = 1.679 nm
lambda exact mode, lateral field included = 2.390 nm
  same from 2D Poisson decay = 2.390 nm
  three-term estimate = 2.403 nm
largest ratio mid-plane/exact = 1.1107
smallest ratio average/exact = 0.9069
t (nm): lambda mid-plane, exact capacitive, exact full (nm)
  2: 1.360, 1.303, 2.213
  3: 1.775, 1.679, 2.390
  5: 2.550, 2.373, 2.816
  8: 3.661, 3.364, 3.600
SiO2 of equal capacitance: thickness = 0.585 nm
  its full lambda = 1.703 nm
long-channel mid-plane potential = -0.5683 V
L/lambda mid-plane = 6.761, with full lambda = 5.021
model: minimum potential (V), rise (mV), gate efficiency
  parabola formula: -0.5154, 53.0, 0.9286
  2D capacitive: -0.5189, 49.5, 0.9335
  2D full: -0.4310, 137.3, 0.8168
  formula, full lambda: -0.4427, 125.6, 0.8303
DIBL (V_DS 0.05 to 0.5 V): parabola 28.1 mV/V
  2D capacitive 26.2, 2D full 72.0 mV/V
swing 300 K: parabola 64.1, 2D full 72.9 mV/decade
swing 358 K: parabola 76.5, 2D full 87.0 mV/decade
rough inputs: mass 0.2 m0, source E_F 0.1 eV, gap 2.7 eV
confinement energy, hard walls = 0.209 eV
spacing to second subband = 0.627 eV
source sheet density = 8.40e+12 cm^-2
barrier-top sheet density = 5.93e+06 cm^-2
donor sheet density = 1.50e+12 cm^-2
source-drain tunnelling/thermionic (WKB) = 1.28
drain-end dielectric field = 3.67 MV/cm
rough breakdown field = 5.0 MV/cm
rough gate barrier 2.5 eV, dielectric mass 0.15 m0
gate tunnelling probability (WKB) = 6.4e-08
largest band bending along body = 0.931 eV
```
